# Equivalent hydrogen fugacity at a cathode limited by Tafel recombination: a numerical check

```python
# Result under test: an equilibrated Volmer step with slow Tafel recombination
# gives f_eq/f0 = exp(2 F eta / R T), with eta > 0 for cathodic polarization.
# f_eq: fugacity of H2 gas giving the same coverage without current.
# theta: coverage; theta0: coverage at eta = 0 and reference fugacity f0.
# i_v, i_t: Volmer and Tafel exchange current densities, mA/cm2.
# g: mean-field repulsion divided by RT; alpha, b: kinetic symmetry factors.
# Fugacities inside the rate functions are ratios to f0 = 1 bar.
import numpy as np
from scipy.constants import R, physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq

F = physical_constants["Faraday constant"][0]
T = 298.0
eta = 0.100
f0_bar = 1.0
alpha, b = 0.5, 0.3
theta0 = 0.001
i_t, i_v = 0.001, 100.0


def volmer(theta, u, iv, th0, g=0.0, proton=1.0):
    shift = g * (theta - th0)
    forward = iv * proton * (1-theta)/(1-th0) * np.exp(alpha*(u-shift))
    backward = iv * theta/th0 * np.exp(-(1-alpha)*(u-shift))
    return forward, backward


def tafel(theta, fgas, it, th0, g=0.0):
    shift = g * (theta - th0)
    desorb = it * (theta/th0)**2 * np.exp(2*(1-b)*shift)
    adsorb = it * fgas * ((1-theta)/(1-th0))**2 * np.exp(-2*b*shift)
    return desorb, adsorb


def steady(eta_v, iv=i_v, it=i_t, th0=theta0, g=0.0,
           proton=1.0, fgas=1.0, drain=0.0):
    u = F * eta_v / (R*T)

    def balance(theta):
        vf, vb = volmer(theta, u, iv, th0, g, proton)
        td, ta = tafel(theta, fgas, it, th0, g)
        return vf - vb - td + ta - drain

    theta = brentq(balance, 1e-12, 1-1e-12, xtol=1e-15, rtol=1e-13)
    td, ta = tafel(theta, 1.0, it, th0, g)
    ratio = td / ta
    current = td - fgas*ta + drain
    return theta, ratio, current


def gas_coverage(fgas, th0, g):
    def balance(theta):
        td, ta = tafel(theta, fgas, 1.0, th0, g)
        return td - ta
    return brentq(balance, 1e-12, 1-1e-12, xtol=1e-15, rtol=1e-13)


u = F * eta / (R*T)
phi = np.exp(2*u)
assert abs(phi/2400 - 1) < 0.01

# Coverage under current must match a separate gas-only solution.
# The small tolerance allows for the finite, very fast Volmer rate.
for th0, g in [(theta0, 0.0), (0.2, 0.0), (0.2, 5.0)]:
    for rate in [i_t, 10*i_t]:
        th, ratio, current = steady(eta, 1e6, rate, th0, g)
        assert abs(th/gas_coverage(phi, th0, g) - 1) < 1e-5
        assert abs(ratio/phi - 1) < 1e-5
        assert current > 0

# The multiplication also holds between two polarized states.
low = steady(0.05, iv=1e6)[1]
high = steady(0.15, iv=1e6)[1]
assert abs(high/low/phi - 1) < 1e-5

# Current and local slope in the equilibrated-Volmer limit.
theta_eq, ratio_eq, current_eq = steady(eta, iv=1e6)
current_formula = i_t*((1-theta_eq)/(1-theta0))**2*(phi-1)
assert abs(current_eq/current_formula - 1) < 1e-5
step = 1e-4
ip = steady(eta+step, iv=1e6)[2]
im = steady(eta-step, iv=1e6)[2]
slope_numeric = 2*step / np.log10(ip/im)
slope = np.log(10)*R*T/F / (2*(1-theta_eq)+2/(phi-1))
assert abs(slope_numeric/slope - 1) < 1e-4

# Finite Volmer speed, including a case with a substantial departure.
for speed in [5.0, i_v]:
    th, ratio, current = steady(eta, iv=speed)
    forward = volmer(th, u, speed, theta0)[0]
    assert abs(ratio/(phi*(1-current/forward)**2) - 1) < 1e-8
slow_ratio = steady(eta, iv=0.001*i_t)[1]
assert 1 < slow_ratio < 1.02

# Covolume gas: compare the closed fugacity law with volume quadrature.
covolume = 16e-6
f_pa = phi*f0_bar*1e5
p_pa = brentq(lambda p: np.log(p/f_pa)+covolume*p/(R*T), 1e5, f_pa)
volume = R*T/p_pa + covolume
z = p_pa*volume/(R*T)
integral = quad(lambda v: 1/(v-1)-1/v, volume/covolume, np.inf)[0]
ln_coefficient = z - 1 - np.log(z) + integral
assert abs(p_pa*np.exp(ln_coefficient)/f_pa - 1) < 1e-7

# Rough cell values used to size neglected effects.
resistance = 1.0       # ohm cm2
layer = 0.005          # cm
d_proton = 9e-5        # cm2/s
d_h2 = 5e-5            # cm2/s
acid = 0.1             # mol/L
solubility = 0.8e-3    # mol/(L bar)
drain = 0.01           # mA/cm2


def surroundings(current):
    proton_drop = current*1e-3*layer/(F*d_proton)*1000
    h2_rise = (current-drain)*1e-3*layer/(2*F*d_h2)*1000
    return 1-proton_drop/acid, 1+h2_rise/(solubility*f0_bar)


theta, finite_ratio, current = steady(eta)
forward = volmer(theta, u, i_v, theta0)[0]
drain_ratio = steady(eta, drain=drain)[1]
proton, local_h2 = surroundings(current)
proton_ratio = steady(eta, iv=1e6, proton=proton)[1]
assert abs(proton_ratio/(phi*proton**2) - 1) < 1e-5
h2_theta, h2_ratio, h2_current = steady(eta, fgas=local_h2)


def ohmic_error(i):
    return steady(eta-i*1e-3*resistance, iv=1e6)[2] - i


i_ohmic = brentq(ohmic_error, 0, 5)
ohmic_ratio = steady(eta-i_ohmic*1e-3*resistance, iv=1e6)[1]


def coupled_state(i):
    pr, fg = surroundings(i)
    return steady(eta-i*1e-3*resistance, proton=pr, fgas=fg, drain=drain)


i_all = brentq(lambda i: coupled_state(i)[2]-i, drain, 5)
all_ratio = coupled_state(i_all)[1]
warm_ratio = np.exp(2*F*eta/(R*(T+1)))
assert all_ratio < ohmic_ratio < phi


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def change(label, ratio):
    show(label, 100*(ratio/phi-1), "%", 3)


show("Temperature", T, "K")
show("Cathodic overpotential", eta*1000, "mV")
show("Reference fugacity", f0_bar, "bar")
show("Thermal voltage RT/F", R*T/F*1000, "mV")
show("Reduced overpotential u", u)
show("Exponent 2u", 2*u)
show("Ideal fugacity factor", phi)
show("Equivalent fugacity", phi*f0_bar, "bar")
show("Atomic hydrogen activity factor", np.exp(u))
show("Equilibrium coverage", theta0)
show("Coverage at overpotential, fast Volmer", theta_eq)
show("Tafel exchange current", i_t, "mA/cm2")
show("Volmer exchange current", i_v, "mA/cm2")
show("Volmer symmetry factor alpha", alpha)
show("Current, fast Volmer", current_eq, "mA/cm2")
show("Local slope, fast Volmer", slope*1000, "mV/decade")
show("Current, finite Volmer", current, "mA/cm2")
show("One-way Volmer current", forward, "mA/cm2")
show("Fugacity factor, finite Volmer", finite_ratio)
change("Fugacity change, finite Volmer", finite_ratio)
show("Slow-Volmer test exchange current", 0.001*i_t, "mA/cm2")
show("Fugacity factor, slow-Volmer test", slow_ratio)
show("Gas covolume", covolume*1e6, "cm3/mol")
show("Fugacity coefficient", f_pa/p_pa)
show("Equivalent gas pressure", p_pa/1e5, "bar")
show("Solution resistance", resistance, "ohm cm2")
show("Diffusion layer", layer*1e4, "um")
show("Proton diffusivity", d_proton, "cm2/s")
show("H2 diffusivity", d_h2, "cm2/s")
show("Acid concentration", acid, "mol/L")
show("H2 solubility", solubility*1000, "mmol/(L bar)")
show("Absorption drain", drain, "mA/cm2")
change("Fugacity change, finite Volmer plus drain", drain_ratio)
show("Surface/bulk proton ratio", proton)
change("Fugacity change, proton depletion alone", proton_ratio)
show("Local dissolved H2 fugacity", local_h2*f0_bar, "bar")
show("Current change from H2 build-up",
     100*(h2_current/current-1), "%", 3)
show("Fugacity change from H2 build-up",
     100*(h2_ratio/finite_ratio-1), "%", 3)
show("Ohmic drop, acting alone", i_ohmic*resistance, "mV")
change("Fugacity change, ohmic drop alone", ohmic_ratio)
change("Fugacity change, temperature +1 K", warm_ratio)
show("Current, five effects together", i_all, "mA/cm2")
show("Ohmic drop, five effects together", i_all*resistance, "mV")
show("Fugacity factor, five effects together", all_ratio)
change("Fugacity change, five effects together", all_ratio)
print("OK")
```

Output:

```
Temperature: 298 K
Cathodic overpotential: 100 mV
Reference fugacity: 1 bar
Thermal voltage RT/F: 25.68 mV
Reduced overpotential u: 3.8941
Exponent 2u: 7.7883
Ideal fugacity factor: 2412.1
Equivalent fugacity: 2412.1 bar
Atomic hydrogen activity factor: 49.113
Equilibrium coverage: 0.001
Coverage at overpotential, fast Volmer: 0.046859
Tafel exchange current: 0.001 mA/cm2
Volmer exchange current: 100 mA/cm2
Volmer symmetry factor alpha: 0.5
Current, fast Volmer: 2.1948 mA/cm2
Local slope, fast Volmer: 31.005 mV/decade
Current, finite Volmer: 2.1812 mA/cm2
One-way Volmer current: 668.74 mA/cm2
Fugacity factor, finite Volmer: 2396.4
Fugacity change, finite Volmer: -0.651 %
Slow-Volmer test exchange current: 1e-06 mA/cm2
Fugacity factor, slow-Volmer test: 1.0069
Gas covolume: 16 cm3/mol
Fugacity coefficient: 2.0998
Equivalent gas pressure: 1148.8 bar
Solution resistance: 1 ohm cm2
Diffusion layer: 50 um
Proton diffusivity: 9e-05 cm2/s
H2 diffusivity: 5e-05 cm2/s
Acid concentration: 0.1 mol/L
H2 solubility: 0.8 mmol/(L bar)
Absorption drain: 0.01 mA/cm2
Fugacity change, finite Volmer plus drain: -0.654 %
Surface/bulk proton ratio: 0.98744
Fugacity change, proton depletion alone: -2.5 %
Local dissolved H2 fugacity: 2.4064 bar
Current change from H2 build-up: -0.0583 %
Fugacity change from H2 build-up: 0.000382 %
Ohmic drop, acting alone: 1.9048 mV
Fugacity change, ohmic drop alone: -13.8 %
Fugacity change, temperature +1 K: -2.57 %
Current, five effects together: 1.8692 mA/cm2
Ohmic drop, five effects together: 1.8692 mV
Fugacity factor, five effects together: 2028.8
Fugacity change, five effects together: -15.9 %
OK
```
